# Thermal Sommerfeld factor for electron capture at a singly charged defect

Suppose a first-principles calculation for a deep defect in GaN has given a short-range capture coefficient $C_0$: the rate coefficient an electron would have if its wave arrived at the defect with the density of a plane wave. The defect carries charge $+e$ before capture, so it draws the electron in. Before $C_0$ goes into a device simulation, one must decide whether to multiply it by a Coulomb factor, and by which one. For effective mass $m=0.2$ electron masses, static relative permittivity $\varepsilon=10$ and $T=300$ K, the factor for direct capture from the conduction band is about 7.3. Whether this is also the factor for total capture depends on a condition examined below.

## Back of the envelope

The Coulomb attraction sets a length and an energy, the effective Bohr radius and Rydberg:

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad R=\frac{\hbar^2}{2ma^2}.$$

Here $a=2.646$ nm and $R=0.0272$ eV, while $k_BT=0.0259$ eV. A thermal electron therefore has a kinetic energy of order $R$.

Let the electron have wavenumber $k$ far away, and write its s-wave as $u(r)/r$. A free wave of unit density has $u=\sin(kr)/k$, with amplitude $1/k$. In a slowly varying potential the amplitude of $u$ scales as the inverse square root of the local wavenumber. Near $r\sim a$ the attraction makes that wavenumber about $1/a$, so $u^2\sim(1/k^2)(ka)=a/k$. Dividing by $r^2\sim a^2$ gives a density of order

$$\eta=\frac{1}{ka}=\sqrt{\frac{R}{E}},\qquad E=\frac{\hbar^2k^2}{2m}.$$

This argument cannot fix the prefactor, which turns out to be $2\pi$. At $E=k_BT$ one then has $2\pi\eta=6.4$; at the mean energy $\tfrac32k_BT$ one has 5.3. The size is clear, but the choice of energy matters, so the average has to be done.

## The factor at one energy

Assume a parabolic, isotropic band, a pure Coulomb potential, and a defect much smaller than $a$. Only the s-wave is nonzero at the defect. With lengths in units of $a$, and hence $\eta=1/k$, it obeys

$$u''+\left(k^2+\frac2r\right)u=0,\qquad u(0)=0,\quad u'(0)=1.$$

The last condition sets the density at the origin to one. If the amplitude far away is then $A$, rescaling the wave to the free amplitude $1/k$ multiplies its density by

$$s=\frac{1}{k^2A^2}.$$

To find $A$, put $u=re^{ikr}w$. Differentiating twice gives

$$u''=e^{ikr}\left[rw''+2w'+2ik(w+rw')-k^2rw\right],$$

and the equation becomes

$$rw''+(2+2ikr)w'+(2+2ik)w=0.$$

Now let $z=-2ikr$, so that $d/dr=-2ik\,d/dz$. Dividing by $-2ik$ yields

$$z\frac{d^2w}{dz^2}+(2-z)\frac{dw}{dz}-(1-i\eta)w=0.$$

This is Kummer's equation. Its solution regular at the origin, with $w(0)=1$, is $w=M(1-i\eta,2,z)$. For large $|z|$ this function has the standard form

$$M(\alpha,2,z)\simeq\frac{e^zz^{\alpha-2}}{\Gamma(\alpha)}+\frac{(-z)^{-\alpha}}{\Gamma(2-\alpha)}.$$

Take the second term, with $\alpha=1-i\eta$ and $-z=2kr\,e^{i\pi/2}$. The phase of $-z$ contributes $e^{-i\pi(1-i\eta)/2}$, whose modulus is $e^{-\pi\eta/2}$. The modulus of this term's part of $u$ is therefore

$$r\,\frac{1}{2kr}\,\frac{e^{-\pi\eta/2}}{|\Gamma(1+i\eta)|}.$$

Since $u$ is real, the first term supplies the complex conjugate. The two add to a real oscillation of twice this modulus:

$$A=\frac{e^{-\pi\eta/2}}{k\,|\Gamma(1+i\eta)|}.$$

The gamma function follows from $\Gamma(1+i\eta)=i\eta\,\Gamma(i\eta)$ and the reflection formula:

$$|\Gamma(1+i\eta)|^2=i\eta\,\Gamma(i\eta)\Gamma(1-i\eta)=\frac{i\pi\eta}{\sin(i\pi\eta)}=\frac{\pi\eta}{\sinh\pi\eta}.$$

Hence

$$s=e^{\pi\eta}\frac{\pi\eta}{\sinh\pi\eta}=\frac{2\pi\eta}{1-e^{-2\pi\eta}}.$$

Direct outward integration of the radial equation gives 6.2950 at $ka=1$, where the formula gives 6.2949. At $ka=4$ the values are 1.9836 and 1.9830.

For strong attraction, $2\pi\eta\gg1$, the exponential drops out and

$$s\simeq2\pi\eta=2\pi\sqrt{R/E}.$$

The fraction of $s$ lost in this step is $e^{-2\pi\eta}$. It is positive, so the strong form is always too low, and it grows with energy.

## The thermal average

The quantity to average is the rate coefficient $C(E)=C_0s(E)$, with $C_0$ taken as independent of energy. It already equals cross section times speed, so no further factor of speed enters. For non-degenerate electrons the weight is the density of states, proportional to $\sqrt E$, times the Boltzmann factor. Because $\int_0^\infty\sqrt E\,e^{-E/k_BT}dE=\tfrac{\sqrt\pi}{2}(k_BT)^{3/2}$, the normalized average is

$$\langle s\rangle=\frac{2}{\sqrt\pi\,(k_BT)^{3/2}}\int_0^\infty s(E)\sqrt E\,e^{-E/k_BT}\,dE.$$

In the strong form, the $E^{-1/2}$ of $s$ cancels the $\sqrt E$ of the density of states. The remaining integral is $k_BT$, so

$$\langle s\rangle\simeq2\pi\sqrt R\,\frac{2}{\sqrt{\pi k_BT}}=4\sqrt{\frac{\pi R}{k_BT}}.$$

For a defect of charge $+Ze$, $a$ is divided by $Z$ and $R$ multiplied by $Z^2$, so the result gains a factor $Z$.

With $R/k_BT=1.0526$,

$$\langle s\rangle\simeq4\sqrt{\pi\times1.0526}=4\times1.8185=7.27.$$

Quadrature with the full $s$ gives 7.31, so the strong form is 0.5% low relative to the full average. Both round to 7.3.

The envelope values can now be judged. Inserting the mean energy gave 5.3, which is 28% below the strong average. The reason is that $E^{-1/2}$ is a convex function: slow electrons raise its average by more than fast ones lower it. The ratio of average to shortcut is $(2/\sqrt\pi)\sqrt{3/2}=1.38$ at any temperature, within the strong form.

## Temperature and the opposite limit

With $m$, $\varepsilon$ and $C_0$ held fixed, the strong form falls as $T^{-1/2}$. At 100 K the strong and full averages are both 12.6. At 450 K they are 5.9 and 6.0.

For $k_BT\gg R$ the strong form fails, since it tends to zero while the true factor tends to one. Expanding $s$ for small $2\pi\eta$ gives $s\simeq1+\pi\eta$, and the same average of $E^{-1/2}$ yields

$$\langle s\rangle\simeq1+2\sqrt{\frac{\pi R}{k_BT}}.$$

At an electron temperature of 3000 K the strong form gives 2.30 and this weak form $1+2.30/2=2.15$, while the full average is 2.63. Neither limit is accurate there, and the full $s$ should be integrated.

## What the factor leaves out: shallow bound states

The same attraction that enhances the continuum also binds electrons in hydrogenic states of energy $-R/j^2$, with $j=1,2,\dots$ An electron may enter such a state first and drop into the deep level afterwards. The average above does not count this route.

Its possible size follows from the density of these states at the defect. Take a normalized bound s-wave, with lengths in $a$ and energies in $R$, obeying $u''=(W-E)u$ with $W=-2/r$. Multiply by $2u'$ and integrate from zero to infinity. The left side is $-u'(0)^2$. The right side, integrated by parts, is $-\int W'u^2dr$, because the boundary terms vanish. So

$$u'(0)^2=2\langle r^{-2}\rangle.$$

For the last average, add the centrifugal term $l(l+1)/r^2$. The energy is then $-1/(n_r+l+1)^2$, where $n_r$ is the number of radial nodes. Its derivative with respect to $l$ at fixed $n_r$ is $2/j^3$, with $j=n_r+l+1$. By the Hellmann–Feynman theorem it is also $(2l+1)\langle r^{-2}\rangle$. At $l=0$ this gives $\langle r^{-2}\rangle=2/j^3$, and therefore

$$|\psi_j(0)|^2=\frac{u'(0)^2}{4\pi a^3}=\frac{1}{\pi j^3a^3}.$$

Now assume that these states are in equilibrium with the band. With chemical potential $\mu$ measured from the band edge, each spin state of energy $E$ has occupation $e^{(\mu-E)/k_BT}$. The band density is $2e^{\mu/k_BT}/\lambda^3$, where $\lambda^2=2\pi\hbar^2/(mk_BT)=4\pi a^2R/k_BT$. The density of bound electrons at the defect, divided by the band density, is

$$B=\frac{\lambda^3}{\pi a^3}\sum_{j=1}^\infty\frac{e^{R/(j^2k_BT)}}{j^3}.$$

Here $\lambda^3/a^3=(4\pi\times1.0526)^{3/2}=48.1$. The $j=1$ term is $(48.1/\pi)e^{1.0526}=43.9$, and the whole sum is $B=47.6$, or 6.5 times the continuum average.

The sum of both parts, 54.946, was tested by diagonalizing the s-wave problem in a sphere of radius $20a$ and adding the Boltzmann-weighted densities at the centre, which gives 54.947.

These values need carriers sparse enough that the shallow states are unscreened and mostly empty. At band density $n$ the Boltzmann occupation of the $j=1$ level, summed over both spins, is $n\lambda^3e^{R/k_BT}$: already 0.26 at $10^{17}$ cm$^{-3}$, and above one, so no longer valid, at $10^{18}$ cm$^{-3}$. In the dilute limit the factor would be about 55 instead of 7.3 if two further conditions held: electrons in the shallow states return to the band much faster than they drop into the deep level, so that the equilibrium occupation is kept, and these states feed the deep level at $C_0$ times their density. If exchange with the band is slower, the occupation falls below its equilibrium value, and a separate kinetic model is needed. The 0.5% error of the strong-attraction step is therefore no measure of the uncertainty of the physical estimate.

## The numbers beside real GaN

A mass near 0.2 and a static permittivity of roughly 9 to 10 are typical of GaN, so the example is not an extreme case. Raising the mass alone to 0.22 changes the full average to 7.7; lowering the permittivity alone to 9 changes it to 8.1.

A real defect also has a finite size. Near the origin the radial equation gives $u\simeq r-r^2/a$, so the density falls as $1-2r/a$. Averaged over a sphere of radius $\rho$, where the mean of $r$ is $3\rho/4$, it is reduced by the factor $1-3\rho/(2a)$. For $\rho=0.3$ nm this is 0.83. The s-wave calculation without this expansion gives 0.84, and the average drops to 6.1. These numbers assume a point charge and equal weight throughout the sphere. If $C_0$ comes from a matrix element extended over such a region, a reduction of this kind belongs in the factor, but its exact size depends on how the matrix element and the charge are distributed.

The effect of free carriers is harder to judge. Replacing the Coulomb potential by a static Debye potential lowers the continuum average by 0.5% at $10^{17}$ cm$^{-3}$ and by 1.3% at $10^{18}$ cm$^{-3}$. These are model values, not error bounds: at both densities a sphere with the Debye length as radius holds less than one carrier on average, whereas Debye theory needs many. The change also need not be monotonic in density, because the screened potential loses its bound states one by one. Degeneracy, taken separately, lowers it by 6% at the higher density.

The calculation also assumes a weak applied field, which fails in the high-field regions of a device. The defect's own field at distance $a$ is 0.21 MV/cm, and an applied field of 0.10 MV/cm changes the electron's potential energy by $k_BT$ over that distance. The long Coulomb tail is disturbed much earlier. A field $F$ creates a saddle point lying $4R\sqrt{F/F_0}$ below the band edge, with $F_0=0.21$ MV/cm. This equals $k_BT$ at 0.012 MV/cm and $R$ at $F_0/16=0.013$ MV/cm, where the saddle reaches the zero-field energy of the $j=1$ state and the split into continuum and bound parts begins to blur. In regions near 1 MV/cm the isolated Coulomb wave is no longer a sound starting point, and this model gives no corrected number. Carrier heating alone, represented by a Maxwell distribution at 3000 K with $C_0$, $m$ and $\varepsilon$ unchanged, would lower the factor to 2.6. This is a model value: at $k_BT=0.26$ eV most electrons lie above the optical phonon energy of GaN, about 0.09 eV, where the static permittivity is doubtful. With a high-frequency value of 5.35 the strong form alone would give $2.30\times10/5.35=4.3$.

For the decision at the start, this means: in non-degenerate material near 300 K, with fields well below 0.01 MV/cm and free carriers sparse enough for screening to be neglected, multiply $C_0$ by about 7 for direct capture, or by about 6 if the capture region extends to 0.3 nm. The multiplication is right only if $C_0$ refers to plane-wave density at the defect. If the calculated initial state already feels the defect's charge, its density there must first be divided out, or the attraction is counted twice. Further values are in the numerical output below.

## Calculated quantities

```
Effective mass: 0.20 electron masses
Static relative permittivity: 10.0
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Effective Rydberg R: 0.02721 eV
Effective Bohr radius a: 2.646 nm
R/kT: 1.0526 (no unit)
2 pi eta at E = kT: 6.446 (no unit)
Full s at E = kT: 6.457 (no unit)
Strong-attraction average: 7.274 (no unit)
Same average by quadrature: 7.274 (no unit)
Full Sommerfeld average: 7.308 (no unit)
Strong form too low by: 0.47 %
Strong s at mean energy 1.5 kT: 5.263 (no unit)
ka = 0.3: s integrated 20.9440, formula 20.9440 (no unit)
ka = 1.0: s integrated 6.2950, formula 6.2949 (no unit)
ka = 2.0: s integrated 3.2835, formula 3.2835 (no unit)
ka = 4.0: s integrated 1.9836, formula 1.9830 (no unit)
T = 100 K: strong 12.599, full 12.602 (no unit)
T = 300 K: strong 7.274, full 7.308 (no unit)
T = 450 K: strong 5.939, full 6.001 (no unit)
T = 600 K: strong 5.143, full 5.231 (no unit)
T = 3000 K: strong 2.300, full 2.626 (no unit)
Thermal wavelength: 9.62 nm
Hydrogenic n=1 equilibrium term: 43.87 (no unit)
All hydrogenic equilibrium terms: 47.64 (no unit)
Bound terms / continuum average: 6.52 (no unit)
Bound + continuum, formula: 54.946 (no unit)
Bound + continuum, sphere: 54.947 (no unit)
Capture-region radius: 0.30 nm
Average with finite region: 6.140 (no unit)
Finite-region ratio: 0.840, cusp estimate 0.830
n = 1e+17 cm^-3: Debye length 11.95 nm
  screened average 7.270, change -0.5 %
n = 1e+18 cm^-3: Debye length 3.78 nm
  screened average 7.211, change -1.3 %
Band effective density: 2.244e+18 cm^-3
Degenerate average at 1e18 cm^-3: 6.885 (no unit)
Change by degeneracy: -5.8 %
Mass 0.22, permittivity 10.0: full average 7.658
Mass 0.20, permittivity 9.0: full average 8.106
Defect field at distance a: 0.206 MV/cm
Field dropping kT/e over a: 0.098 MV/cm
```
